# Terminal currents as Dirichlet-node residuals and their zero sum: a program that tests the result

```python
"""
Result under test: steady terminal currents, defined as the residuals of the
electron and hole balances omitted at Dirichlet nodes, sum to zero on any
finite-volume mesh with one current per face, one recombination rate per cell,
insulating free boundaries and solved interior balances.

psi: potential / thermal voltage; n, p: electron and hole densities;
U: net recombination rate; coupling: face size / node distance;
volume: cell size. Terminal current is positive INTO the device.
General mesh tests are dimensionless. The transistor uses cm, V, s, A inside
and prints engineering units. Its material parameters are rough round values.
"""
import numpy as np
from scipy import constants as const
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import splu


def bernoulli(x):
    x = np.asarray(x, dtype=float)
    small = np.abs(x) < 1e-4
    safe = np.where(small, 1.0, np.clip(x, -700, 700))
    return np.where(small, 1 - x / 2 + x * x / 12, safe / np.expm1(safe))


# ---------- distorted triangular mesh, nonlinear recombination ----------
def triangular_mesh(nx, ny, rng):
    points = np.array([[i, j] for j in range(ny) for i in range(nx)], float)
    for k, (x, y) in enumerate(points.copy()):
        if 0 < x < nx - 1 and 0 < y < ny - 1:
            points[k] += rng.uniform(-0.2, 0.2, 2)
    size = nx * ny
    coupling, volume = np.zeros((size, size)), np.zeros(size)
    for j in range(ny - 1):
        for i in range(nx - 1):
            a = j * nx + i
            for tri in ((a, a + 1, a + nx), (a + 1, a + nx + 1, a + nx)):
                for k in range(3):
                    o, r, s = tri[k], tri[(k + 1) % 3], tri[(k + 2) % 3]
                    u, v = points[r] - points[o], points[s] - points[o]
                    cross = u[0] * v[1] - u[1] * v[0]
                    assert cross > 0
                    coupling[r, s] += 0.5 * (u @ v) / cross
                    coupling[s, r] += 0.5 * (u @ v) / cross
                    volume[o] += cross / 6
    return points, coupling, volume


def recombination(n, p, rate):
    return rate * (n * p - 1) / (n + p + 2)


def node_currents(psi, n, p, weight):
    """Each ordered pair is evaluated from its own first node."""
    d = psi[None, :] - psi[:, None]
    electron = weight * (n[None, :] * bernoulli(d) - n[:, None] * bernoulli(-d))
    hole = weight * (p[:, None] * bernoulli(d) - p[None, :] * bernoulli(-d))
    return electron, hole


def solve_mesh(psi, weight, volume, fixed, n, p, rate, hole_factor=1.0):
    d = psi[None, :] - psi[:, None]
    forward, backward = weight * bernoulli(d), weight * bernoulli(-d)
    kn = forward - np.diag(backward.sum(axis=1))
    kp = -backward + np.diag(forward.sum(axis=1))
    n, p = n.copy(), p.copy()
    free = np.flatnonzero(~fixed)
    m = len(free)
    for _ in range(40):
        u = recombination(n, p, rate)
        fn = (kn @ n - volume * u)[free]
        fp = (kp @ p + hole_factor * volume * u)[free]
        un = (rate * p - u) / (n + p + 2)
        up = (rate * n - u) / (n + p + 2)
        dn, dp = np.diag((volume * un)[free]), np.diag((volume * up)[free])
        sub = np.ix_(free, free)
        jac = np.block([[kn[sub] - dn, -dp],
                        [hole_factor * dn, kp[sub] + hole_factor * dp]])
        step = np.linalg.solve(jac, -np.concatenate([fn, fp]))
        n[free] += step[:m]
        p[free] += step[m:]
        if np.max(np.abs(step)) < 1e-13:
            break
    u = recombination(n, p, rate)
    left = np.concatenate([(kn @ n - volume * u)[free],
                           (kp @ p + hole_factor * volume * u)[free]])
    assert np.max(np.abs(left)) < 1e-10
    return n, p


rng = np.random.default_rng(4)
points, coupling, volume = triangular_mesh(9, 6, rng)
size = len(volume)
negative_edges = int(np.sum(np.triu(coupling) < -1e-12))
assert negative_edges > 0
label = np.zeros(size, int)
label[(points[:, 0] == 0) & (points[:, 1] < 1.5)] = 1
label[(points[:, 0] == 0) & (points[:, 1] > 3.5)] = 2
label[points[:, 0] == 8] = 3
fixed = label > 0
n0 = np.array([1.0, 3.0, 0.2, 1.0])[label]
p0 = np.array([1.0, 0.5, 2.0, 1.5])[label]
psi = rng.uniform(0, 1.5, size)
mobility = rng.uniform(0.5, 1.5, size)
shared = coupling * np.sqrt(np.outer(mobility, mobility))
owned = coupling * mobility[:, None]


def terminal_sums(weight, n, p, factor=1.0):
    e, h = node_currents(psi, n, p, weight)
    u = recombination(n, p, 0.5)
    rn = e.sum(axis=1) - volume * u
    rp = h.sum(axis=1) + factor * volume * u
    return rn, rp, e + h, u


n, p = solve_mesh(psi, shared, volume, fixed, n0, p0, 0.5)
rn, rp, edge, u = terminal_sums(shared, n, p)
mesh_currents = np.array([(rn + rp)[label == k].sum() for k in (1, 2, 3)])
mesh_sum = mesh_currents.sum()
assert np.max(np.abs(mesh_currents)) > 0.1 and abs(mesh_sum) < 1e-10
mesh_recomb = np.sum(volume * u)
assert abs(mesh_recomb) > 1e-3
assert abs(rn[fixed].sum() + mesh_recomb) < 1e-10
assert abs(rp[fixed].sum() - mesh_recomb) < 1e-10
for k in (1, 2, 3):
    w = rng.uniform(-2, 2, size)
    w[fixed] = (label[fixed] == k)
    weighted = np.sum(np.triu((w[:, None] - w[None, :]) * edge))
    assert abs(weighted - mesh_currents[k - 1]) < 1e-10

# An arbitrary unsolved state: terminal sum = minus interior residual.
nr, pr = rng.uniform(0.5, 2, size), rng.uniform(0.5, 2, size)
an, ap, _, _ = terminal_sums(shared, nr, pr)
assert abs((an + ap)[~fixed].sum()) > 1e-2
assert abs((an + ap)[fixed].sum() + (an + ap)[~fixed].sum()) < 1e-10

# Two violations of the assumptions must break the closure.
nb, pb = solve_mesh(psi, owned, volume, fixed, n0, p0, 0.5)
bn, bp, _, _ = terminal_sums(owned, nb, pb)
owned_sum = (bn + bp)[fixed].sum()
assert abs(owned_sum) > 1e-3
nc, pc = solve_mesh(psi, shared, volume, fixed, n0, p0, 0.5, 1.1)
cn, cp, _, uc = terminal_sums(shared, nc, pc, 1.1)
unequal_sum = (cn + cp)[fixed].sum()
unequal_prediction = 0.1 * np.sum(volume * uc)
assert abs(unequal_sum) > 1e-4
assert abs(unequal_sum - unequal_prediction) < 1e-10

# Uniform resistor: residual against the continuum current.
psi_r = 2.0 * (1 - points[:, 0] / 8)
ends = (points[:, 0] == 0) | (points[:, 0] == 8)
start = np.where(ends, 1.7, 1.0)
nr, pr = solve_mesh(psi_r, coupling, volume, ends, start, np.zeros(size), 0.0)
er, _ = node_currents(psi_r, nr, pr, coupling)
resistor = er.sum(axis=1)[points[:, 0] == 0].sum()
resistor_exact = 1.7 * 2.0 * 5 / 8
assert abs(resistor - resistor_exact) < 1e-10


# ---------- diffusion with linear loss: role of the contact half cell ------
def half_cell_errors(intervals):
    h = 2.0 / intervals
    m = intervals - 1
    matrix = (np.diag(np.full(m, 2 / h + h)) - np.diag(np.full(m - 1, 1 / h), 1)
              - np.diag(np.full(m - 1, 1 / h), -1))
    rhs = np.zeros(m)
    rhs[0] = 1 / h
    density = np.linalg.solve(matrix, rhs)
    exact = 1 / np.tanh(2.0)
    face = (1 - density[0]) / h
    return abs(face + h / 2 - exact), abs(face - exact)


res40, face40 = half_cell_errors(40)
res80, face80 = half_cell_errors(80)
assert 3.8 < res40 / res80 < 4.2 and 1.9 < face40 / face80 < 2.1

# ---------- wide-gap npn transistor ----------
q = const.e
temperature = 300.0
vt = const.k * temperature / q
gap, nc_band, nv_band = 3.25, 2e19, 2e19
ni = np.sqrt(nc_band * nv_band) * np.exp(-gap / (2 * vt))
eps_r = 9.7
permittivity = eps_r * const.epsilon_0 / 100
mu_n, mu_p, lifetime = 400.0, 100.0, 1e-8
emitter_n, base_p, collector_n = 1e19, 1e17, 1e16
v_on, v_low, v_ce = 2.8, 2.0, 10.0
TO_UA_MM = 1e5


def factor(matrix):
    return splu(matrix.tocsc(), permc_spec="MMD_AT_PLUS_A",
                diag_pivot_thresh=0.0, options=dict(SymmetricMode=True))


def cell_faces(x):
    return np.concatenate([[x[0]], (x[1:] + x[:-1]) / 2, [x[-1]]])


def fraction_below(faces, position):
    return np.clip((position - faces[:-1]) / np.diff(faces), 0, 1)


def transistor(refine, v_be, max_iter=60, vertical=1.0):
    def grid(intervals):
        return np.linspace(0, 1, intervals * refine + 1)
    x = np.concatenate([1000 * (1 - (1 - grid(8))**2),
                        1000 + 1000 * grid(8)[1:]**2])
    y = np.concatenate([300 * (1 - (1 - grid(10))**2),
                        300 + 500 * grid(24)[1:]**2,
                        800 + 1500 * grid(14)[1:]**2])
    fx, fy = cell_faces(x), cell_faces(y)
    wx, wy = np.diff(fx) * 1e-7, np.diff(fy) * 1e-7
    nx, ny = len(x), len(y)
    index = np.arange(nx * ny).reshape(ny, nx)
    total = nx * ny
    a = np.concatenate([index[:, :-1].ravel(), index[:-1].ravel()])
    b = np.concatenate([index[:, 1:].ravel(), index[1:].ravel()])
    horizontal = np.outer(wy, 1 / (np.diff(x) * 1e-7)).ravel()
    upright = np.outer(1 / (np.diff(y) * 1e-7), wx).ravel()
    c = np.concatenate([horizontal, upright])
    distance = np.concatenate([np.tile(np.diff(x), ny),
                               np.repeat(np.diff(y), nx)]) * 1e-7
    cn = mu_n * vt * np.concatenate([horizontal, vertical * upright])
    cp = mu_p * vt * c
    vol = np.outer(wy, wx).ravel()
    f_em = np.outer(fraction_below(fy, 300), fraction_below(fx, 1000)).ravel()
    f_co = np.repeat(1 - fraction_below(fy, 800), nx)
    doping = (emitter_n * f_em + collector_n * f_co
              - base_p * (1 - f_em - f_co))
    xx, yy = np.tile(x, ny), np.repeat(y, nx)
    contact = np.zeros(total, int)
    contact[(yy == 0) & (xx < 610)] = 1
    contact[(yy == 0) & (xx > 1562)] = 2
    contact[index[-1]] = 3
    held = np.flatnonzero(contact > 0)
    free = np.flatnonzero(contact == 0)

    # Start: locally neutral majority carriers, flat quasi-Fermi potentials.
    level_n = np.where(f_co > 0.5, v_ce / vt, 0.0)
    level_p = np.full(total, v_be / vt)
    log_ratio = np.log(np.abs(doping) / ni)
    pot = np.where(doping > 0, level_n + log_ratio, level_p - log_ratio)
    n = ni * np.exp(pot - level_n)
    p = ni * np.exp(level_p - pot)
    major = np.abs(doping[held])
    n[held] = np.where(doping[held] > 0, major, ni**2 / major)
    p[held] = np.where(doping[held] > 0, ni**2 / major, major)

    scale = permittivity * vt / q
    every = np.arange(total)
    lap = coo_matrix((scale * np.concatenate([c, c, -c, -c]),
                      (np.concatenate([a, b, a, b]),
                       np.concatenate([a, b, b, a]))),
                     shape=(total, total)).tocsr()
    lap_free = lap[free][:, free]

    def charge_balance(pot, n, p):
        return (lap @ pot - vol * (p - n + doping))[free]

    def poisson(pot, n, p):
        for _ in range(300):
            f = charge_balance(pot, n, p)
            d = np.zeros(total)
            d[free] = factor(lap_free + diags((vol * (n + p))[free])).solve(-f)
            big = np.max(np.abs(d))
            t = min(1.0, 200 / max(big, 1e-30))
            if big > 1:
                limit = 0.1 * abs(f @ d[free])
                while charge_balance(pot + t * d, n * np.exp(t * d),
                                     p * np.exp(-t * d)) @ d[free] > limit:
                    t /= 2
            pot, n, p = pot + t * d, n * np.exp(t * d), p * np.exp(-t * d)
            if big < 1e-8:
                return pot, n, p
        raise RuntimeError("Poisson iteration did not converge")

    def carrier(out_a, out_b, loss, source, density):
        matrix = coo_matrix(
            (np.concatenate([out_a, out_b, -out_a, -out_b, loss]),
             (np.concatenate([a, b, b, a, every]),
              np.concatenate([a, b, a, b, every]))),
            shape=(total, total)).tocsr()[free]
        rhs = source[free] - matrix[:, held] @ density[held]
        result = density.copy()
        result[free] = factor(matrix[:, free]).solve(rhs)
        return result

    for iteration in range(1, max_iter + 1):
        old_n, old_p = n, p
        pot, n, p = poisson(pot, n, p)
        down, up = bernoulli(pot[a] - pot[b]), bernoulli(pot[b] - pot[a])
        den = lifetime * (n + p + 2 * ni)
        n = carrier(cn * down, cn * up, vol * p / den, vol * ni**2 / den, n)
        p = carrier(cp * up, cp * down, vol * n / den, vol * ni**2 / den, p)
        assert n.min() > 0 and p.min() > 0
        change = max(np.max(np.abs(np.log(n / old_n))),
                     np.max(np.abs(np.log(p / old_p))))
        if change < 1e-9:
            break

    electron = q * cn * (n[b] * up - n[a] * down)
    hole = q * cp * (p[a] * up - p[b] * down)
    recomb = q * vol * (n * p - ni**2) / (lifetime * (n + p + 2 * ni))

    def outflow(current):
        return (np.bincount(a, current, total) - np.bincount(b, current, total))

    res_n, res_p = outflow(electron) - recomb, outflow(hole) + recomb
    in_n = np.array([res_n[contact == k].sum() for k in (1, 2, 3)])
    in_p = np.array([res_p[contact == k].sum() for k in (1, 2, 3)])
    gross = q * np.sum(cn * (n[b] * up + n[a] * down)
                       + cp * (p[a] * up + p[b] * down))
    w = (yy > 1200).astype(float)
    return dict(i=in_n + in_p, i_n=in_n, i_p=in_p, recomb=recomb.sum(),
                floor=np.finfo(float).eps * gross, change=change,
                iterations=iteration, nodes=total,
                cut=np.sum((w[a] - w[b]) * (electron + hole)),
                field=np.max(np.abs(pot[a] - pot[b]) * vt / distance))


coarse = transistor(1, v_on)
fine = transistor(2, v_on)
low = transistor(1, v_low)
early = transistor(1, v_on, max_iter=1)
aniso = transistor(1, v_on, vertical=1.2)

for run in (coarse, fine, low, aniso):
    assert run["change"] < 1e-6
    # Rounding plus the small difference left by lagged recombination.
    allowance = 10 * run["floor"] + 1e-6 * abs(run["recomb"])
    assert abs(run["i"].sum()) < allowance
    assert abs(run["i_n"].sum() + run["recomb"]) < allowance
    assert abs(run["i_p"].sum() - run["recomb"]) < allowance
ie, ib, ic = fine["i"]
assert ic > 0 and ib > 0 and ie < 0
closure = abs(fine["i"].sum()) / ic
closure_coarse = abs(coarse["i"].sum()) / coarse["i"][2]
closure_early = abs(early["i"].sum()) / abs(early["i"][2])
assert closure < 1e-6 and closure_coarse < 1e-6
assert closure_early > 10 * closure_coarse
assert abs(fine["cut"] / ic - 1) < 1e-6
shift_c = coarse["i"][2] / ic - 1
shift_b = coarse["i"][1] / ib - 1
assert abs(shift_c) < 0.15 and abs(shift_c) > 100 * closure_coarse

# Low bias: the depleted cut must follow the exponential injection law.
law_ratio = low["cut"] / coarse["cut"] * np.exp((v_on - v_low) / vt)
assert 0.8 < law_ratio < 1.5
assert low["floor"] > abs(low["cut"])

# One-dimensional estimate from neutral base width and minority injection.
bar_e = vt * np.log(emitter_n * base_p / ni**2) - v_on
bar_c = vt * np.log(collector_n * base_p / ni**2) + v_ce - v_on
dep_e = np.sqrt(2 * permittivity * bar_e / (q * base_p))
dep_c = np.sqrt(2 * permittivity * bar_c * collector_n
                / (q * base_p * (base_p + collector_n)))
neutral = 500e-7 - dep_e - dep_c
estimate = (q * mu_n * vt * ni**2 / base_p * np.exp(v_on / vt)
            / neutral * 1000e-7)
assert 0.7 < ic / estimate < 2.5

# Sizes of neglected effects; material inputs are rough.
field = fine["field"]
ionization = 3e6 * np.exp(-1.7e7 / field) * 1.5e-4
mass = 0.2 * const.m_e
tunnel = (4 * np.sqrt(2 * mass) * (gap * q)**1.5
          / (3 * q * const.hbar * field * 100))
degeneracy = vt * emitter_n / (nc_band * np.sqrt(8)) * 1000


def ionized_fraction(density, band, spin, energy):
    k = band / spin * np.exp(-energy / vt)
    return (-k + np.sqrt(k * k + 4 * k * density)) / (2 * density)


acceptor = ionized_fraction(base_p, nv_band, 4, 0.20)
donor = ionized_fraction(emitter_n, nc_band, 2, 0.06)
narrowing = np.exp(0.05 / vt)
hot_vt = const.k * 450 / q
hot = (450 / 300)**3 * np.exp((gap - v_on) * (1 / vt - 1 / hot_vt))
density_c = ic / 1000e-7
saturated = density_c / (q * 2e7) / collector_n
auger = 1 / (5e-31 * emitter_n**2) * 1e9

u = TO_UA_MM
print(f"Triangular mesh: nodes {size}, negative couplings {negative_edges}")
print("Its terminal currents (dimensionless):", np.round(mesh_currents, 5))
print(f"Their sum {mesh_sum:.1e}; recombination {mesh_recomb:.5f}")
print(f"Sum with node-owned mobility {owned_sum:.5f}")
print(f"Sum with hole rate 10% high {unequal_sum:.5f}")
print(f"Predicted for that case {unequal_prediction:.5f}")
print(f"Resistor residual {resistor:.6f}, continuum {resistor_exact:.6f}")
print(f"Half-cell test, residual errors: {res40:.3e}, {res80:.3e}")
print(f"Half-cell test, face-only errors: {face40:.3e}, {face80:.3e}")
print(f"Temperature {temperature:.0f} K; thermal voltage {vt*1000:.3f} mV")
print(f"Gap {gap} eV; band densities {nc_band:.0e}, {nv_band:.0e} cm^-3")
print(f"Intrinsic density {ni:.3e} cm^-3; permittivity ratio {eps_r}")
print(f"Doping E, B, C: {emitter_n:.0e}, {base_p:.0e}, {collector_n:.0e} cm^-3")
print(f"Mobility n, p: {mu_n:.0f}, {mu_p:.0f} cm2/Vs; lifetime {lifetime*1e9:.0f} ns")
print("Domain 2000 x 2300 nm; emitter 1000 x 300 nm; collector from 800 nm")
print("Top contacts: emitter x=0-609 nm, base x=1562-2000 nm")
print(f"Bias: base {v_on} V, collector {v_ce} V, emitter 0 V")
print(f"Nodes coarse, fine: {coarse['nodes']}, {fine['nodes']}")
print(f"Outer iterations coarse, fine: {coarse['iterations']}, {fine['iterations']}")
print(f"Fine emitter current {ie*u:.6f} uA/mm")
print(f"Fine base current {ib*u:.6f} uA/mm")
print(f"Fine collector current {ic*u:.6f} uA/mm")
print(f"Fine terminal sum {fine['i'].sum()*u:.2e} uA/mm")
print(f"Electron terminal sum {fine['i_n'].sum()*u:.6f} uA/mm")
print(f"Hole terminal sum {fine['i_p'].sum()*u:.6f} uA/mm")
print(f"Integrated recombination {fine['recomb']*u:.6f} uA/mm")
print(f"Collector current through cut at 1200 nm {fine['cut']*u:.6f} uA/mm")
print(f"Current gain {ic/ib:.2f}; collector / 1D estimate {ic/estimate:.3f}")
print(f"Coarse-to-fine shift: collector {shift_c*100:.2f}%, base {shift_b*100:.2f}%")
print(f"Relative closure coarse, fine: {closure_coarse:.1e}, {closure:.1e}")
print(f"Relative closure after one outer iteration {closure_early:.1e}")
print(f"At {v_low} V, coarse: emitter residual {low['i'][0]*u:.2e} uA/mm")
print(f"At {v_low} V: collector residual {low['i'][2]*u:.2e} uA/mm")
print(f"At {v_low} V: depleted-cut current {low['cut']*u:.2e} uA/mm")
print(f"At {v_low} V: terminal sum {low['i'].sum()*u:.2e} uA/mm")
print(f"At {v_low} V: rounding scale {low['floor']*u:.2e} uA/mm")
print(f"Cut-current ratio / exponential law {law_ratio:.3f}")
print(f"Largest edge field, fine mesh {field/1e6:.3f} MV/cm (rough breakdown 2.5 MV/cm)")
print(f"Impact-ionization integral at that field {ionization:.1e}")
print(f"Band-to-band tunnelling exponent {tunnel:.0f}")
print(f"Emitter degeneracy shift {degeneracy:.2f} meV")
print(f"Ionized if chemical doping: base {acceptor:.3f}, emitter {donor:.3f}")
print(f"50 meV emitter gap narrowing: hole injection x {narrowing:.2f}")
print(f"20% higher vertical electron mobility: IC x {aniso['i'][2]/coarse['i'][2]:.3f}")
print(f"Velocity-saturated electron charge / collector doping {saturated:.1e}")
print(f"Emitter Auger lifetime {auger:.1f} ns")
print(f"450 K at fixed bias and gap: low-injection factor {hot:.0f}")
print("all assertions hold")
```

Output:

```
Triangular mesh: nodes 54, negative couplings 21
Its terminal currents (dimensionless): [-1.68471  1.73878 -0.05407]
Their sum 1.8e-15; recombination 0.95799
Sum with node-owned mobility 1.60371
Sum with hole rate 10% high 0.09377
Predicted for that case 0.09377
Resistor residual 2.125000, continuum 2.125000
Half-cell test, residual errors: 3.400e-04, 8.500e-05
Half-cell test, face-only errors: 2.466e-02, 1.242e-02
Temperature 300 K; thermal voltage 25.852 mV
Gap 3.25 eV; band densities 2e+19, 2e+19 cm^-3
Intrinsic density 1.005e-08 cm^-3; permittivity ratio 9.7
Doping E, B, C: 1e+19, 1e+17, 1e+16 cm^-3
Mobility n, p: 400, 100 cm2/Vs; lifetime 10 ns
Domain 2000 x 2300 nm; emitter 1000 x 300 nm; collector from 800 nm
Top contacts: emitter x=0-609 nm, base x=1562-2000 nm
Bias: base 2.8 V, collector 10.0 V, emitter 0 V
Nodes coarse, fine: 833, 3201
Outer iterations coarse, fine: 11, 11
Fine emitter current -75.727294 uA/mm
Fine base current 8.241391 uA/mm
Fine collector current 67.485902 uA/mm
Fine terminal sum -3.07e-07 uA/mm
Electron terminal sum -1.195574 uA/mm
Hole terminal sum 1.195574 uA/mm
Integrated recombination 1.195574 uA/mm
Collector current through cut at 1200 nm 67.485902 uA/mm
Current gain 8.19; collector / 1D estimate 1.273
Coarse-to-fine shift: collector 1.79%, base 7.23%
Relative closure coarse, fine: 2.0e-10, 4.5e-09
Relative closure after one outer iteration 4.5e-05
At 2.0 V, coarse: emitter residual -5.72e-08 uA/mm
At 2.0 V: collector residual -1.01e-11 uA/mm
At 2.0 V: depleted-cut current 3.07e-12 uA/mm
At 2.0 V: terminal sum -3.41e-08 uA/mm
At 2.0 V: rounding scale 6.14e-07 uA/mm
Cut-current ratio / exponential law 1.228
Largest edge field, fine mesh 0.228 MV/cm (rough breakdown 2.5 MV/cm)
Impact-ionization integral at that field 1.8e-30
Band-to-band tunnelling exponent 785
Emitter degeneracy shift 4.57 meV
Ionized if chemical doping: base 0.137, emitter 0.268
50 meV emitter gap narrowing: hole injection x 6.92
20% higher vertical electron mobility: IC x 1.186
Velocity-saturated electron charge / collector doping 2.1e-04
Emitter Auger lifetime 20.0 ns
450 K at fixed bias and gap: low-injection factor 1117
all assertions hold
```
